\section*{Interface stress in multilayers from substrate curvature and diffraction}

\section{A force that seems to come from the interfaces}

A metal multilayer is deposited on a thin wafer, and the wafer bends. A second wafer receives the same total thickness of the same two metals, divided into thinner layers, and bends more. It is tempting to assign the extra force to the extra interfaces: plot the force against the number of interfaces and read the interface stress from the slope.

In the model film treated below this gives 2.06 N/m per interface, although the mean interface stress put into the model is 1.00 N/m. Thinner layers also carry different stresses in their interiors. Curvature adds the interior and interface forces, so a second measurement must separate them. Diffraction can do this, because its layer peaks measure the interior lattice strain.

Let each specimen contain $n$ bilayers, with A first and B on top, all layers having thickness $h$. The total thickness $H=2nh$ is the same for every specimen, and there are $N=2n-1$ internal interfaces. Tension is positive, and the curvature $\kappa$ is positive when the coated face is concave.

The interface stress $f$ is the excess force per length conjugate to a common in-plane strain of both phases. If $\Gamma$ is the excess energy per reference area, an equibiaxial strain changes it by
\[
d\Gamma=f(d\varepsilon_{xx}+d\varepsilon_{yy})=2f\,d\varepsilon .
\]
Thus $f$ is a strain derivative, not the interface energy, and it may have either sign.

\section{What the curvature weighs}

Measure $z$ upward from the mid-plane of the substrate, whose thickness is $h_s$. In linear plate bending the in-plane strain is $\varepsilon(z)=\varepsilon_0-\kappa z$. A layer with biaxial modulus $M$ and stress-free strain $e$ has stress $\sigma=M(\varepsilon-e)$. Its two equal in-plane stresses give the energy density $M(\varepsilon-e)^2$. With strain-independent interface stresses, the energy per area is
\begin{equation}
U=\sum\int M(\varepsilon-e)^2dz+2\sum_j f_j\,\varepsilon(z_j).
\end{equation}
Since $\partial\varepsilon/\partial\kappa=-z$, setting $\partial U/\partial\kappa=0$ gives
\begin{equation}
\int\sigma z\,dz+\sum_j f_jz_j=0 .
\end{equation}
The substrate has $e=0$. Its $\varepsilon_0$ term is odd in $z$ after multiplication by $z$, so its moment is
\[
\int_{-h_s/2}^{h_s/2}M_s(\varepsilon_0-\kappa z)z\,dz=-\frac{M_sh_s^3\kappa}{12}.
\]
Every other force per length $F_i$, from a layer or an interface, acts at $z_i=h_s/2+\zeta_i$, where $\zeta_i$ is its height above the coated face. Moving the substrate term to the other side and multiplying by $2/h_s$ gives
\begin{equation}
\frac{M_sh_s^2\kappa}{6}=\sum_iF_i\left(1+\frac{2\zeta_i}{h_s}\right).
\label{eq:lever}
\end{equation}
The left side is the Stoney force. The bracket is a lever factor. The film moduli are absent because the $F_i$ contain the actual layer stresses, including their response to bending.

The bare wafer also obeys (\ref{eq:lever}). Its back face has $\zeta=-h_s$ and lever factor $-1$, so its Stoney force is $f_{\rm bare}-f_{\rm back}$. Let $\kappa$ from now on mean the change on coating, and let $S=M_sh_s^2\kappa/6$. If deposition leaves the back face unchanged, $f_{\rm back}$ cancels. The bare front surface is replaced by the substrate/film interface.

\section{Subtracting the layers}

The A layers have centres at $(2j+\tfrac12)h$ with $j=0,\ldots,n-1$. Their mean height is $(n-1)h+h/2=(H-h)/2$. The B layers lie one $h$ higher, with mean height $(H+h)/2$. The layer contribution is therefore
\begin{equation}
F_L=nh\left[\sigma_A\left(1+\frac{H-h}{h_s}\right)
+\sigma_B\left(1+\frac{H+h}{h_s}\right)\right].
\label{eq:FL}
\end{equation}
This uses one mean stress for all layers of a kind. Bending makes the stress vary through the film by at most about $M\kappa H$, which is 0.03 MPa in the example, so the approximation is harmless there.

The $n$ interfaces with B grown on A lie at $(2j+1)h$, $j=0,\ldots,n-1$. The $n-1$ interfaces with A grown on B lie at $2jh$, $j=1,\ldots,n-1$. Both sets have mean height $nh=H/2$, so both have mean lever factor $1+H/h_s$. Using $n=(N+1)/2$ and $n-1=(N-1)/2$,
\[
nf_{BA}+(n-1)f_{AB}=N\bar f+\frac{f_{BA}-f_{AB}}2,\qquad
\bar f=\frac{f_{BA}+f_{AB}}2 .
\]
The remainder $R=S-F_L$ is then
\begin{equation}
R=R_0+\bar f\left(1+\frac H{h_s}\right)N,
\label{eq:law}
\end{equation}
\begin{align}
R_0={}&f_{\rm sub/film}+f_{\rm top}\left(1+\frac{2H}{h_s}\right)-f_{\rm bare}\nonumber\\
&+\frac{f_{BA}-f_{AB}}2\left(1+\frac H{h_s}\right).
\end{align}
The slope gives the mean of the two growth orders. Their difference enters the intercept, where it cannot be separated from the outer surface stresses without further data.

\section{Layer stress without an unstrained reference}

The subtraction needs absolute layer stresses. With a single peak, the stress would follow from the difference between the measured and the unstrained lattice parameter, and a bulk value of the latter could be wrong for a sputtered layer. Readings at several tilts avoid this difficulty: the stress follows from their slope, and the unstrained parameter, obtained from the same data, enters only as a divisor.

Take cubic layers with a $[111]$ fibre axis $\mathbf n$ along the film normal, equibiaxial stress and no normal stress. In cubic axes,
\[
\varepsilon_{ij}=\varepsilon_\parallel\delta_{ij}-D\,n_in_j,\qquad
\sigma_{ij}=\sigma(\delta_{ij}-n_in_j),\qquad
D=\varepsilon_\parallel-\varepsilon_\perp .
\]
Each $n_in_j$ equals $1/3$. Hooke's law for the off-diagonal component, $\sigma_{12}=2C_{44}\varepsilon_{12}$, becomes $-\sigma/3=-2C_{44}D/3$, so
\begin{equation}
\sigma=2C_{44}D .
\label{eq:c44}
\end{equation}
A lattice-plane normal tilted by $\psi$ from the film normal has strain
\[
\varepsilon_\psi=\varepsilon_\perp\cos^2\psi+\varepsilon_\parallel\sin^2\psi
=\varepsilon_\perp+D\sin^2\psi .
\]
It vanishes at $x_0\equiv\sin^2\psi_0=-\varepsilon_\perp/D$. The trace of Hooke's law supplies this ratio:
\[
2\sigma=(C_{11}+2C_{12})(2\varepsilon_\parallel+\varepsilon_\perp)
=(C_{11}+2C_{12})(3\varepsilon_\perp+2D).
\]
Inserting (\ref{eq:c44}) and dividing by $D$ gives
\begin{equation}
x_0=\frac23-\frac{4C_{44}}{3(C_{11}+2C_{12})}.
\end{equation}
Fit the measured lattice parameter by a straight line in $x=\sin^2\psi$. Its value at $x_0$ is the unstrained parameter $a_0$, its slope is $a_0D$, and
\begin{equation}
\sigma=2C_{44}\,\frac{da/dx}{a(x_0)} .
\end{equation}
Also $\varepsilon_\parallel=D+\varepsilon_\perp=D(1-x_0)$, so the biaxial modulus is $M=2C_{44}/(1-x_0)$.

\section{Weights and a worked data set}

The thinnest layers give the most interfaces and the broadest peaks. Equal weights would raise the statistical error in the example below from 0.060 to 0.073 N/m, so each specimen is weighted by its own error. If each lattice reading has relative error $u_\varepsilon$, the straight-line fit gives $D$ the variance $u_\varepsilon^2/S_{xx}$, where $S_{xx}=\sum(x-\bar x)^2$. Neglecting the small lever corrections and the error of $a(x_0)$,
\begin{equation}
u_R^2=\left(\frac{M_sh_s^2}{6}u_\kappa\right)^2
+\sum_{i=A,B}\frac{(2nhC_{44,i}u_{\varepsilon,i})^2}{S_{xx}} .
\end{equation}
With $w=1/u_R^2$ and weighted mean $\bar N$, the fitted slope is $\sum w(N-\bar N)R/Q$, where $Q=\sum w(N-\bar N)^2$. For independent errors its variance is
\[
\frac1{Q^2}\sum w^2(N-\bar N)^2u_R^2=\frac1Q .
\]

The example has $H=400$ nm, $h_s=200$ $\mu$m and $M_s=180$ GPa, so $S=(1200\ {\rm N})\kappa$. The stiffnesses $(C_{11},C_{12},C_{44})$ are $(120,90,45)$ GPa for A and $(250,150,120)$ GPa for B, giving $M_A=168.75$ GPa and $M_B=384.47$ GPa. The unstrained lattice parameters are 0.41 nm for A and 0.35 nm for B, and each material is read at seven tilts, with $\sin^2\psi=0$, 0.111, 0.242, 0.333, 0.667, 0.727 and 0.889. The intended layer strains are
\[
0.0005-\frac{0.01\ {\rm nm}}h\quad\hbox{(A)},\qquad
0.0010+\frac{0.01\ {\rm nm}}h\quad\hbox{(B)}.
\]
The $1/h$ terms model residual coherency strain. The interface stresses are $f_{BA}=1.3$ N/m and $f_{AB}=0.7$ N/m. Curvature has an error of $2\times10^{-4}$ m$^{-1}$. The lattice error combines a floor of $2\times10^{-5}$ with a centroid error of $1/500$ of the relative peak width $d_{111}/h$. This error is taken as random. The angular dependence of the scattered intensity also shifts broad peaks, by an amount that varies with tilt and can exceed the random error for 5 nm layers; the readings are assumed to have been corrected for it. One synthetic noisy data set gives the following forces, in N/m.

\begin{center}
\begin{tabular}{rrrrrr}
$N$ & $h$ (nm) & $S$ & $F_L$ & $R$ & $u_R$\\
7 & 50 & 109.57 & 101.07 & 8.49 & 1.36\\
9 & 40 & 113.88 & 103.41 & 10.47 & 1.41\\
15 & 25 & 125.83 & 112.89 & 12.94 & 1.62\\
19 & 20 & 133.99 & 113.30 & 20.69 & 1.80\\
39 & 10 & 175.18 & 134.23 & 40.95 & 2.85\\
79 & 5 & 257.78 & 175.21 & 82.57 & 5.27
\end{tabular}
\end{center}

For the last row, $\kappa=0.21481$ m$^{-1}$ gives $S=257.8$ N/m. The layer stresses are $-253.1$ and $1127.4$ MPa, and each material totals 200 nm. With the lever factors, A contributes $-50.7$ N/m and B contributes $225.9$ N/m. Their sum is $175.2$ N/m, leaving $R=82.6$ N/m.

The weighted slope is 1.0215 N/m. Division by $1+H/h_s=1.002$ gives
\[
\bar f=1.02\pm0.06\ {\rm N/m},
\]
where the error is one statistical standard deviation. The intercept is $0.6\pm1.1$ N/m, consistent with the model value 1.31 N/m but too uncertain to determine the outer surfaces. Chi-squared is 4.1 for four degrees of freedom.

As a test of (\ref{eq:law}), noise-free data were generated by minimising the energy of the whole stack and projecting the strain tensor on each lattice-plane normal. The extraction returned 1.000000 N/m. These data share the linearised lattice geometry of the analysis; exact spacings of the strained lattice move the result by $+0.002$ N/m. In 4000 repetitions with noise, the standard deviation was 0.0604 N/m, in agreement with the error formula. The numerical output follows the text.

\section{Why the unsubtracted slope fails}

Write the stress of layer type $i$ as $\sigma_i=\sigma_{0i}+c_i/h$. At fixed $H$, and without the small lever corrections, its force is
\begin{equation}
nh\sigma_i=\frac H2\sigma_{0i}+nc_i
=\frac H2\sigma_{0i}+\frac{N+1}{2}c_i .
\label{eq:mimic}
\end{equation}
Coherency stress is thus linear in $N$, like a true interface stress. A straight plot of $S$ against $N$ cannot tell them apart.

Here $c_A=-168.75\times0.01=-1.69$ N/m and $c_B=3.84$ N/m, the product of GPa and nm being N/m. Their half-sum is 1.08 N/m. The computed slope of $F_L$ is 1.055 N/m. The difference comes from elastic relaxation, slightly offset by the lever factors. A force $S$ gives the substrate a membrane strain $-S/(M_sh_s)$ and a bending strain at its coated face of $-\kappa h_s/2=-3S/(M_sh_s)$, a total of $-4S/(M_sh_s)$. With $dS/dN=2.057$ N/m, this changes the layer-force slope by
\[
-\frac{4(2.057\ {\rm N/m})}{M_sh_s}\,\frac{M_A+M_B}{2}H=-0.025\ {\rm N/m}.
\]
Diffraction sees this relaxation, so the subtraction includes it. The unsubtracted slope is the sum $1.055+1.002=2.057$ N/m. If the coherency forces of the two layers balance, $c_A+c_B=0$ and the unsubtracted slope is nearly right. A negative sum makes it too small or can reverse its sign. Only the measured layer stresses show which case applies.

\section{Errors that survive subtraction}

An elastic-constant error is shared by all specimens and does not average away. If the inferred B stress is too large by a fraction $\eta$, $R$ changes by $-\eta F_B$. By (\ref{eq:mimic}) the bias at fixed $H$ is about $-\eta c_B/2$. For $\eta=0.02$ this is $-0.0384$ N/m; complete reanalysis gives $-0.0381$ N/m.

Suppose instead that $h$ is fixed and more bilayers are added. Then $F_B\simeq nh\sigma_B$, and the slope bias is about $-\eta h\sigma_B/2$. Its ratio to the fixed-$H$ bias is
\[
\frac{h\sigma_B}{c_B}=1+\frac{h\sigma_{0B}}{c_B}.
\]
Fixed total thickness is therefore less sensitive to this error when $\sigma_{0B}$ and $c_B$ have the same sign. For $h=10$ nm the ratio is 2, and reanalysis gives a bias of $-0.076$ N/m.

Errors of $+2\%$ in $C_{44}$ of A and $+1\%$ in the substrate modulus shift $\bar f$ by $+0.017$ and $+0.021$ N/m. If these three calibration errors are independent standard uncertainties, they combine to 0.0465 N/m. Adding the statistical 0.060 N/m in quadrature gives 0.08 N/m. This total assumes linear elasticity. A relative stress correction of six times the strain, for example, would be about 2\% at the B strain of 0.003. It grows as the layers become thinner, and over this set of specimens it moves $\bar f$ by about 0.05 N/m, as much as the three calibration errors together, while leaving the plot of $R$ against $N$ almost straight.

A temperature difference between the two measurements produces a thermal force. If the film expands more than the substrate by $10^{-5}$ K$^{-1}$, a curvature measurement made 1 K warmer shifts every $R$ by about $-1.1$ N/m. A common offset enters the intercept and leaves $\bar f$ unchanged at the printed precision. Offsets that vary by about 1 K from specimen to specimen add scatter comparable with the smallest $u_R$.

The position assigned to an interface matters too. If every A layer is taken $\delta$ too thick and every B layer $\delta$ too thin, $R$ changes by approximately $n\delta(\sigma_B-\sigma_A)$. For $\delta=0.05$ nm the fitted stress moves by $+0.03$ N/m. A quoted interface stress therefore needs the layer-thickness convention that defines it.

\section{Mixed interfaces and the real case}

Let a mixed zone of thickness $t$ replace $t/2$ of each neighbouring layer, and suppose that it does not contribute to the layer peaks. The analysis subtracts $t(\sigma_A+\sigma_B)/2$, while the zone carries $t\sigma_{\rm mix}$. The apparent addition to $f$ is
\begin{equation}
\Delta f=t\left(\sigma_{\rm mix}-\frac{\sigma_A+\sigma_B}{2}\right).
\end{equation}
For $t=0.5$ nm and an excess stress of $-1$ GPa, this is $-0.5$ N/m. In a test with both true interface stresses set to zero and the excess held at $-1$ GPa in every specimen, the extraction returned $-0.5000$ N/m. If $\sigma_{\rm mix}$ itself is fixed, $\Delta f$ follows the mean layer stress and depends on $h$; the fitted value then lies between $-0.49$ and $-0.58$ N/m, according to the thickness at which the excess equals $-1$ GPa. This is a real excess force of the mixed interface, but it is not the stress of a sharp one. Curvature and layer peaks alone cannot separate the two; a composition profile is needed.

The parameters are round values in the rough regime of sputtered fcc-metal multilayers on a silicon (001) wafer, not data for a particular pair. The 200 $\mu$m substrate is thinner than many standard wafers. Linear bending also requires a deflection much smaller than the substrate thickness. At the largest curvature here, a piece of 5 mm radius deflects by 2.7 $\mu$m, but a whole wafer of 50 mm radius would deflect by about 270 $\mu$m on the linear formula, which would no longer apply. The example therefore describes small pieces, not whole wafers. On a piece of 5 mm radius the assumed curvature error corresponds to a height of only 2.5 nm between centre and edge, which is a demanding measurement. At 500 $\mu$m and the same curvature error, the curvature contribution to $u_R$ would rise from 0.24 to 1.5 N/m. The B stress of 1.1 GPa at $h=5$ nm is high for a metal, and plastic relaxation could change its $1/h$ law; the subtraction would still use the measured stress. Sharp interfaces are the assumption most exposed to intermixing in real films, and the mixed zone above would move the result by half its value. The layers are also assumed free of stacking faults. The tilts use different reflections, and faults on the (111) growth plane shift them unequally: at a fault probability of 0.001 per plane the apparent lattice parameter changes by $+7\times10^{-5}$ for 200, by $-7\times10^{-5}$ for 220 and not at all for 111. One fault in every ten B layers would move $\bar f$ by about $+0.09$ N/m without bending the plot of $R$ against $N$.

The straight line also requires $f$ to be independent of $h$. If $f=f_0+g/h$, then $1/h=(N+1)/H$, and the interface term gains approximately $gN(N+1)/H$, which bends the plot. An assumed interface modulus of 10 N/m and the coherency strain 0.002 at $h=5$ nm change $f$ by 0.02 N/m. Over 79 interfaces this is 1.6 N/m, less than the 5.3 N/m error of that specimen, so these data would not reveal it, although it would raise the fitted $\bar f$ by about 0.02 N/m.

Finally, the layer peaks must be separable. Setting the reciprocal peak width $1/h$ equal to the separation $1/d_B-1/d_A$ gives a rough merging thickness $d_Ad_B/(d_A-d_B)=1.4$ nm for the 111 peaks. The thinnest layers here are 5 nm. Other reflections can lie much closer. In this example the spacings of A 311 and B 220 differ by only 0.1\%, and the two are distinguished by their tilts, $29.5^\circ$ and $35.3^\circ$. The example therefore presumes a fibre texture much sharper than this difference; with a broader texture, overlapping reflections must be left out or fitted together. If successive layers scatter coherently, superlattice satellites can appear before that limit, and a single satellite position is not a layer lattice parameter. Partial coherence also matters: in a kinematic model of the 5 nm stack, interference between neighbouring layers shifts the 111 centroids by several times the assumed error when the interface spacing fluctuates by 0.06 nm, and by less than that error only near 0.1 nm. The diffraction pattern must then be fitted with a structural model before any layer force is subtracted.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Substrate: thickness 200 um, M 180 GPa
Film thickness 400 nm; lever factor 1.0020
Stoney force per curvature 1200.0 N
A: C11,C12,C44 = 120,90,45 GPa; M 168.75 GPa; a0 0.41 nm
A: strain-free sin^2(tilt) 0.4667
B: C11,C12,C44 = 250,150,120 GPa; M 384.47 GPa; a0 0.35 nm
B: strain-free sin^2(tilt) 0.3758
Base strains A,B: 0.0005, 0.0010
Coherency strain times h: 0.010 nm (A minus, B plus)
Input interface stresses BA,AB: 1.30, 0.70 N/m
Outer stresses bare front,back,sub/film,top: 1.0, 0.8, 0.5, 1.5 N/m
Curvature error 2.0e-04 1/m; strain floor 2.0e-05
Peak centroid error / peak width: 0.0020
sin^2(tilt) readings: -0.0000 0.1111 0.2424 0.3333 0.6667 0.7273 0.8889
Noisy data: N, h nm, curvature 1/m, S N/m, stress A,B MPa,
  layer force N/m, remainder N/m, remainder error N/m
   7  50.0 0.09131  109.57    46.8   457.5  101.07   8.49 1.36
   9  40.0 0.09490  113.88    39.2   476.8  103.41  10.47 1.41
  15  25.0 0.10486  125.83    20.1   543.1  112.89  12.94 1.62
  19  20.0 0.11165  133.99    -0.8   566.1  113.30  20.69 1.80
  39  10.0 0.14598  175.18   -91.4   761.2  134.23  40.95 2.85
  79   5.0 0.21481  257.78  -253.1  1127.4  175.21  82.57 5.27
Fitted raw slope 1.0215 N/m per interface
Extracted mean interface stress 1.019 +/- 0.060 N/m
Fitted intercept 0.56 +/- 1.14 N/m
Chi-squared 4.12 for 4 degrees of freedom
Noise-free recovered stress 1.000000 N/m; input 1.000000
Noise-free intercept 1.3066 N/m
Slope of S without layer subtraction 2.057 N/m
Slope of layer force 1.055 N/m
Repeated experiments: mean 0.9996, standard deviation 0.0604 N/m (4000 trials)
Bias, C44 of A +2%: +0.0170 N/m
Bias, C44 of B +2%: -0.0381; formula -0.0384 N/m
Bias, substrate modulus +1%: +0.0205 N/m
Quadrature sum of these three biases 0.0465 N/m
Fixed 20 nm period, C44 of B +2%: slope bias -0.0759; formula -0.0769 N/m
Mixed zone 0.5 nm, excess -1.0 GPa: false stress -0.5000 N/m
Mixed-zone extra eigenstrain 0.00362
1 K offset, mismatch 1e-5/K: intercept -1.095, stress +0.00000 N/m
A +0.05 nm, B -0.05 nm per layer: +0.0321 N/m
Finite-strain lattice geometry: +0.00210 N/m
Omitting all levers: slope +0.00384, intercept +0.2068 N/m
Interface modulus 10 N/m: stress change at thinnest layer 0.020 N/m
Specimen radius 5 mm: deflection 2.68 um; (deflection/thickness)^2 1.80e-04
Large-deflection force scale 0.0464 N/m
Layer thickness where 111 peaks merge, rough: 1.38 nm
\end{verbatim}
